# Instability current of a free layer with two spin-torque references

## Question

I'm working on a magnetic memory cell in which a free layer sits between two fixed reference layers. The exercise says that the free layer "receives same-sign torque efficiencies 0.6 and 0.3 from two references", and asks me to show that the instability current falls by one third relative to the first reference alone.

I am stuck in three places. The second reference adds half as much torque again, so I expected the current to fall by half. I also don't see how the torques can have the same sign, because the drawing of the device shows the two references magnetized in opposite directions. Finally, I don't know what "instability" means here as an equation, or whether the answer depends on damping, layer size or temperature. Could someone derive it from the equation of motion and show what it means for a realistic device?

## Answer

The threshold is the current at which spin torque just cancels damping. The torque needed is fixed by the free layer, so the current varies as the reciprocal of the total efficiency. Half as much torque again means a current divided by 1.5, which is not a current reduced by half. The derivation below also shows what has to stay unchanged for this to hold.

### The model and its signs

Treat the free layer as one rigid magnetic moment $M=M_s\times\text{volume}$ with direction $\mathbf m$, $|\mathbf m|=1$. Its easy axis is $\mathbf z$, and $\theta$ is the angle between $\mathbf m$ and $+\mathbf z$. The anisotropy energy is

$$E=\tfrac12 MB_k\sin^2\theta ,$$

which, apart from a constant, is $-\tfrac12MB_km_z^2$. The effective field is therefore $\mathbf B=-(1/M)\,\partial E/\partial\mathbf m=B_km_z\mathbf z$. The layer starts at $\mathbf m=+\mathbf z$.

The same current $I$ passes through the whole stack. I take $I>0$ when electrons flow from reference 1, through the free layer, to reference 2. The references are magnetized along $\mathbf p_1$ and $\mathbf p_2$.

- Electrons arriving from reference 1 are polarized along $\mathbf p_1$ and pull $\mathbf m$ toward $\mathbf p_1$.
- Electrons leaving toward reference 2 pass more easily if polarized along $\mathbf p_2$. Those reflected back are mainly polarized the other way, and they pull $\mathbf m$ toward $-\mathbf p_2$.

To drive the layer away from $+\mathbf z$, both pulls must point to $-\mathbf z$. This requires $\mathbf p_1=-\mathbf z$ and $-\mathbf p_2=-\mathbf z$, so $\mathbf p_2=+\mathbf z$. Opposite references are thus what makes the torques agree: one minus sign comes from the magnetization and another from reflection.

### The size of each torque

Define the efficiency $\eta_i$ by saying that each electron passing through the device transfers transverse angular momentum $(\hbar/2)\eta_i\sin\theta$. The number of electrons per second is $I/e$. A layer of moment $M$ holds angular momentum $M/\gamma$, where $\gamma>0$ is the gyromagnetic ratio. Dividing the transfer rate by the angular momentum held gives the rate at which $\mathbf m$ turns, $a_i\sin\theta$, with

$$a_i=\frac{(\hbar/2)\,\eta_i\,(I/e)}{M/\gamma}=\frac{\gamma\hbar\eta_iI}{2eM}.$$

A pull toward a unit vector $\mathbf q$ must be perpendicular to $\mathbf m$, so it is $a_i[\mathbf q-\mathbf m(\mathbf m\cdot\mathbf q)]=-a_i\,\mathbf m\times(\mathbf m\times\mathbf q)$. Here $\mathbf q=-\mathbf z$ for both references, and each contributes $+a_i\,\mathbf m\times(\mathbf m\times\mathbf z)$. The two have the same vector form, so their coefficients add:

$$a=a_1+a_2=\frac{\gamma\hbar(\eta_1+\eta_2)I}{2eM}.$$

This assumes that $\eta_1$ keeps its value when the second reference is added. In a real stack, extra reflections could change it; then the efficiencies measured in the complete stack must be used.

### From the equation of motion to the angle

With Gilbert damping $\alpha$, the motion obeys

$$\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf T=-\gamma B_km_z\,\mathbf m\times\mathbf z+a\,\mathbf m\times(\mathbf m\times\mathbf z).$$

The derivative appears on both sides. To isolate it, take the cross product of the equation with $\mathbf m$. Since $\dot{\mathbf m}\perp\mathbf m$, we have $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, and

$$\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}.$$

Inserting this in the first equation gives $\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T-\alpha^2\dot{\mathbf m}$, or

$$(1+\alpha^2)\,\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T .$$

For the last term we need $\mathbf m\times[\mathbf m\times(\mathbf m\times\mathbf z)]=-\mathbf m\times\mathbf z$, which is the same identity applied to the vector $\mathbf m\times\mathbf z$. Hence

$$\mathbf m\times\mathbf T=-\gamma B_km_z\,\mathbf m\times(\mathbf m\times\mathbf z)-a\,\mathbf m\times\mathbf z .$$

Now take $z$ components. That of $\mathbf m\times\mathbf z$ is zero. That of $\mathbf m\times(\mathbf m\times\mathbf z)=\mathbf m\,m_z-\mathbf z$ is $m_z^2-1=-\sin^2\theta$. With $m_z=\cos\theta$,

$$(1+\alpha^2)\,\dot m_z=-a\sin^2\theta+\alpha\gamma B_k\cos\theta\sin^2\theta .$$

Since $\dot m_z=-\sin\theta\,\dot\theta$, dividing by $-\sin\theta$ gives

$$(1+\alpha^2)\,\dot\theta=\sin\theta\,(a-\alpha\gamma B_k\cos\theta).\tag{1}$$

No small-angle or small-damping approximation has been made. The precession about $\mathbf z$ has dropped out because it doesn't change $\theta$.

### What "instability" means

Close to the starting state, $\sin\theta\approx\theta$ and $\cos\theta\approx1$, so

$$\dot\theta=\lambda\theta,\qquad \lambda=\frac{a-\alpha\gamma B_k}{1+\alpha^2}.$$

For $\lambda<0$ a small tilt dies out. For $\lambda>0$ it grows, and the state is unstable. The boundary is $a=\alpha\gamma B_k$. Inserting $a$ and cancelling $\gamma$,

$$\frac{\hbar(\eta_1+\eta_2)I_c}{2eM}=\alpha B_k
\quad\Longrightarrow\quad
I_c=\frac{2e\,\alpha MB_k}{\hbar(\eta_1+\eta_2)}.\tag{2}$$

For reference 1 alone, set $\eta_2=0$. If $\alpha$, $M$, $B_k$ and $\eta_1$ are held fixed, everything but the efficiencies cancels in the ratio:

$$\frac{I_c(\text{both})}{I_c(1)}=\frac{\eta_1}{\eta_1+\eta_2}=\frac{0.6}{0.6+0.3}=\frac23 .$$

The fractional fall is $1-\tfrac23=\tfrac13$, as required. In general it is $\eta_2/(\eta_1+\eta_2)$. It vanishes for $\eta_2=0$ and reaches one half when the second reference is as efficient as the first, which is the case your first guess describes.

The sign matters. If reference 2 were turned to $\mathbf p_2=-\mathbf z$ and its efficiency kept the magnitude 0.3, the net efficiency would be $0.6-0.3=0.3$ and the threshold would double. If the two magnitudes were equal, the torques would cancel and (2) would give no finite threshold.

### Does instability lead to reversal?

In this model it does. If $a>\alpha\gamma B_k$, the bracket in (1) is positive at every angle, because $\cos\theta\le1$. So $\theta$ keeps growing until it approaches $\pi$.

That used constant efficiencies. If they vary smoothly with angle, the torque near the start is $\eta(\theta)\sin\theta\approx\eta(0)\,\theta$ to first order, so the threshold contains only $\eta(0)$. The numbers 0.6 and 0.3 must therefore be the values at $\mathbf m=+\mathbf z$. Full reversal then needs the further condition $\eta(\theta)I>\eta(0)I_c\cos\theta$ along the way.

For the return switch, from $-\mathbf z$ with reversed current, the layer starts parallel to reference 1 and antiparallel to reference 2. The efficiencies there may differ, and the ratio must be worked out again with them.

### A worked device

Take rough typical values for a perpendicular CoFeB/MgO tunnel junction: diameter 30 nm, thickness 1.6 nm, $M_s=1000$ kA/m, $B_k=300$ mT, $\alpha=0.01$. The volume is 1131 nm³, so $M=1.131\times10^{-18}$ A m² and $MB_k=3.393\times10^{-19}$ J. For reference 1 alone,

$$I_c(1)=\frac{2(1.602\times10^{-19}\,\text{C})(0.01)(3.393\times10^{-19}\,\text{J})}{(1.055\times10^{-34}\,\text{J s})(0.6)}\approx17.2\ \mu\text{A}.$$

With both references, $I_c=17.18\times\tfrac23\approx11.5$ µA. Over the area of 706.9 nm² these are 2.43 and 1.62 MA/cm². With opposed torques the threshold is 34.4 µA.

A current of 14 µA lies between the first two thresholds, so it should separate the two devices. I integrated the vector equation of motion without thermal noise for 60 ns, starting at $\theta=0.1$ rad, with $\gamma=2\mu_B/\hbar=175.9$ rad ns⁻¹ T⁻¹. The thresholds do not depend on $\gamma$, but rates scale as $\gamma$ and times as $1/\gamma$, so a $g$-factor of 2.1 would shorten the crossing time below by 5 %. With reference 1 alone, $\lambda=-0.098$ ns⁻¹ and the layer returned to $m_z=1.000$. With both, $\lambda=+0.117$ ns⁻¹ and it ended at $m_z=-1.000$. It crossed the equator after 16.44 ns, the same time as follows from integrating (1):

$$t=\int_{0.1}^{\pi/2}\frac{(1+\alpha^2)\,d\theta}{\sin\theta\,(a-\alpha\gamma B_k\cos\theta)} .$$

### What temperature does

Thermal agitation can switch the layer below $I_c$. Write $i=I/I_c$, so that $a=i\,\alpha\gamma B_k$. Equation (1) can then be written as sliding down an effective energy $U$:

$$\dot\theta=-\mu\frac{dU}{d\theta},\qquad \mu=\frac{\alpha\gamma}{M(1+\alpha^2)},\qquad
U=E_b\left[\sin^2\theta-2i(1-\cos\theta)\right],$$

where $E_b=\tfrac12MB_k$. To check, differentiate: $dU/d\theta=2E_b\sin\theta(\cos\theta-i)=MB_k\sin\theta(\cos\theta-i)$, and multiplying by $-\mu$ restores (1). For $0\le i<1$ the top of the barrier is at $\cos\theta=i$, where

$$U=E_b\left[1-i^2-2i+2i^2\right]=E_b(1-i)^2 .$$

Here $E_b=1.06$ eV, or $41.0\,k_BT$ at 300 K. As an estimate, let the mean waiting time be $\tau_0\exp[E_b(1-i)^2/k_BT]$ with an assumed attempt time $\tau_0=1$ ns. Setting it equal to a pulse length of 1000 ns gives

$$i=1-\sqrt{\frac{\ln1000}{41.0}}\approx0.59 .$$

The pulse currents are then about 10.1 µA for reference 1 alone and 6.8 µA for both. Each is 41 % below its own threshold, and their ratio is still two thirds. The reason is that current enters the polar motion through $i$ alone, so at equal temperature and pulse length both devices need the same $i$. The value of $i$ itself depends on the assumed $\tau_0$: the exact mean first-passage time for thermal diffusion in $U$ gives $i\approx0.62$, or about 10.7 and 7.1 µA, with the same ratio.

This also qualifies the run at 14 µA. With reference 1 alone, the barrier left at that current is only $1.4\,k_BT$. At 300 K such a layer would not stay put for long, so the clean separation belongs to the noise-free equation.

### Current is not voltage

The second tunnel barrier adds resistance in series. Suppose the resistance-area products are 5 and 2 Ω µm², held fixed in this comparison. The resistances are $R_1=7.07$ kΩ and $R_2=2.83$ kΩ, and the threshold voltages have the ratio

$$\frac{V(\text{both})}{V(1)}=\frac23\,\frac{R_1+R_2}{R_1}=\frac23(1+0.4)\approx0.93 .$$

The voltage falls from 121.5 to 113.4 mV, only 7 %. At $R_2=R_1/2$ the voltage gain is gone, although the current still falls by a third. Power is current times voltage, so its ratio is $\tfrac23\times0.933\approx0.62$.

### How far a real device may depart from two thirds

The model values are rough, so the thresholds in microamperes are order-of-magnitude estimates and not predictions for a particular junction. At zero current, the waiting-time estimate above gives one cell with a barrier of $41\,k_BT$ a mean wait of about 20 years (about 10 years if the first-passage time is computed exactly instead of assuming $\tau_0=1$ ns). That is too short for long-term storage in a memory of many cells, because some of them would switch much sooner. The ratio of two thirds also assumes that the second reference changes nothing but the torque. The cases below use assumed changes, one at a time.

- **Damping.** With the second reference added, the free layer borders on a second barrier instead of a cap layer, and this can change its damping. Since $I_c\propto\alpha$, a 5 % rise in damping makes the ratio $\tfrac23\times1.05=0.70$. A 50 % rise would cancel the gain, and a fall in damping would add to it.
- **Anisotropy.** The new interface can also change the interface anisotropy. An added $\Delta K_s$ raises $B_k$ by $2\Delta K_s/(M_s\times\text{thickness})$. For 0.05 mJ/m² this is about 62 mT and the ratio becomes 0.81; for 0.12 mJ/m² it is 150 mT and the gain is gone. The barrier $E_b$ rises in the same proportion, so two devices compared at equal $E_b$ and $\alpha$ again have the ratio two thirds.
- **Stray field.** A field $B_s$ along $+\mathbf z$ replaces $B_k$ by $B_k+B_s$ in (2). For 20 mT the ratio becomes $\tfrac23\times320/300\approx0.71$. A field of opposite sign lowers it.
- **Field-like torque.** A term $\beta a\,\mathbf m\times\mathbf z$ in $\mathbf T$ acts on $\theta$ only through damping, and replaces $a$ by $a(1+\alpha\beta)$. With $\beta=0.3$ the threshold moves by $-0.3$ %. If both devices have the same $\beta$, the factor cancels and the ratio stays two thirds.
- **Heating.** Treat the junction as a hot disc on a half-space of conductivity 1 W/(m K), ignoring the metal leads, which would help to cool it. The temperature rises at threshold are then 35 K for reference 1 alone and 22 K for both. If $M_sB_k$ falls by an assumed 0.2 % per kelvin, the hotter single-reference device gains more. With the rises held at these values, the ratio becomes about 0.69. The lowered thresholds also mean less heating, and allowing for that gives about 0.68.

Three other effects concern the model itself. The current's own magnetic field at the edge is 0.23 mT, below 0.1 % of $B_k$. The field across a 1 nm barrier is 1.2 MV/cm, well under a rough breakdown strength of 10 MV/cm for MgO. As for the rigid moment, a non-uniform tilt costs exchange energy. With a rough stiffness of 15 pJ/m, the lowest such mode of a free-edged disc feels an extra 452 mT. Its threshold is $(300+452)/300\approx2.5$ times the uniform one, if non-local magnetostatic coupling is ignored. Including that coupling raises the factor to roughly 2.8 and lowers the lowest threshold by about 3 %. So the uniform tilt becomes unstable first, although the later, large-angle motion could still become non-uniform.

For your exercise, then, damping, size and anisotropy set the microamperes but cancel in the ratio, provided that they are the same in both devices. The remaining computed values are in the numerical output below.

## Calculated quantities

```
Diameter, thickness: 30 nm, 1.6 nm
Area, volume: 706.9 nm^2, 1131 nm^3
Magnetization Ms: 1000 kA/m
Anisotropy field Bk: 300 mT; damping: 0.01
Magnetic moment Ms V: 1.1310e-18 A m^2
Product Ms V Bk: 3.3929e-19 J
Efficiencies: 0.6, 0.3; sum 0.9
Threshold, reference 1 alone: 17.18 uA
Threshold, both, same sign: 11.46 uA
Ratio both/first: 0.6667; fall 33.33 %
Threshold, opposed torques: 34.37 uA; ratio 2.0000
Threshold, both, angle-dependent efficiency: 11.46 uA
Current density, first alone: 2.43 MA/cm^2
Current density, both: 1.62 MA/cm^2
Test current: 14.0 uA; start angle 0.1 rad
Growth rate at test current, first alone: -0.0977 1/ns
Growth rate at test current, both: 0.1172 1/ns
Final m_z after 60 ns, first alone: 1.0000
Final m_z after 60 ns, both: -1.0000
Time to equator, vector motion: 16.44 ns
Time to equator, polar-angle law: 16.44 ns
Ratio if damping rises 5 %: 0.7000
Ratio if stray field adds 20 mT: 0.7111
Shift by field-like torque (0.3 of main): -0.30 %
Energy barrier: 1.059 eV = 41.0 kT at 300 K
Barrier left at test current, first alone: 1.41 kT
Pulse 1000 ns, attempt time 1 ns (assumed)
Pulse current / threshold: 0.589
Pulse currents, first and both: 10.13, 6.75 uA
Exchange stiffness (rough): 15 pJ/m
Exchange field of first non-uniform mode: 452 mT
Threshold of that mode / uniform mode: 2.51
Resistance-area products: 5.0, 2.0 ohm um^2
Barrier resistances: 7.07, 2.83 kohm
Threshold voltage, first and both: 121.5, 113.4 mV
Voltage ratio: 0.933; power ratio: 0.622
Power, first and both: 2.09, 1.30 uW
Field in 1 nm barrier 1, first alone: 1.22 MV/cm
Surrounding heat conductivity (assumed): 1.0 W/(m K)
Heating estimate, first and both: 35, 22 K
Assumed loss of Ms Bk: 0.2 %/K; ratio 0.686
Oersted field at edge, first alone: 0.23 mT
```
